**Energy moments of the hydrogen 1s dipole oscillator strengths**

For H = p²/2 − 1/r in atomic units, with f_n = 2ω_n|⟨n|z|0⟩|², ω_n = E_n − E₀ and S(k) the sum of f_n ω_n^k over bound and continuum p states, the result is S(2, 1, 0, −1, −2, −3, −4) = 4/3, 2/3, 1, 2, 9/2, 43/4, 319/12 hartree^k, with scaling Z^(2k) for nuclear charge Z. The program verifies the commutators [H,z] and [H,∂_z] on a generic function, solves the radial equations L u_(j−1) = u_j for φ_j = (H−E₀)^j zψ₀ = u_j cosθ ψ₀, confirms the chain under the Cartesian Hamiltonian at a point, and asserts that all admissible splittings (2/3)⟨u_a u_b⟩ give the stated fractions. It asserts the surface term −6 that explains why the inadmissible splitting ⟨u₀u₃⟩ gives −8/3, and the contact form of S(2) from a softened potential. The closed forms for f_n and df/dE are compared with quadrature and with numerical integration of the radial equation, and the moments are then recomputed by bound sum plus continuum integral and by diagonalisation in a Laguerre basis for Z = 1 and 2. The output lists the 2p, bound and continuum parts of each moment, the approach of df/dE to (8√2/3π)ω^(−7/2), and the growth of the basis value of S(3) from 60.85 to 132.02 on doubling the basis. It ends with the polarizability at frequency 0.05 hartree, 4.56755 bohr³, whose three-term Cauchy remainder is asserted to lie between the derived bounds.

## Check in Python

```python
# Hydrogen 1s, fixed nucleus, atomic units: H = p^2/2 - 1/r, psi0 = exp(-r)/sqrt(pi), E0 = -1/2.
# f_n = 2 w_n |<n|z|0>|^2, w_n = E_n - E0, S(k) = sum over bound + continuum of f_n w_n^k.
# Under test: S(2,1,0,-1,-2,-3,-4) = 4/3, 2/3, 1, 2, 9/2, 43/4, 319/12; Z^(2k) scaling; S(3) infinite.
# phi_j = (H-E0)^j z psi0 = u_j(r) cos(theta) psi0, u_(j+1) = L u_j, S(k) = (2/3)<u_a u_b>, a+b = k+1.
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.special import roots_laguerre, eval_genlaguerre, hyp1f1, factorial
from scipy.constants import physical_constants as pc

Q = sp.Rational
claimed = {2: Q(4, 3), 1: Q(2, 3), 0: Q(1), -1: Q(2), -2: Q(9, 2), -3: Q(43, 4), -4: Q(319, 12)}

# ---- commutators on a generic function
x, y, z = sp.symbols('x y z', real=True)
R = sp.sqrt(x**2 + y**2 + z**2)
lap = lambda g: sp.diff(g, x, 2) + sp.diff(g, y, 2) + sp.diff(g, z, 2)
H = lambda g: -lap(g)/2 - g/R
F = sp.Function('F')(x, y, z)
assert sp.simplify(sp.expand(H(z*F) - z*H(F) + sp.diff(F, z))) == 0
assert sp.simplify(sp.expand(H(sp.diff(F, z)) - sp.diff(H(F), z) + z/R**3*F)) == 0

# ---- radial operator and the chain u_j
r = sp.symbols('r', positive=True)
nn = sp.symbols('nn', integer=True)
L = lambda v: sp.expand(-sp.diff(v, r, 2)/2 - sp.diff(v, r)/r + sp.diff(v, r) + v/r**2)
assert sp.simplify((L(r**nn) - nn*r**(nn-1) + (nn+2)*(nn-1)/2*r**(nn-2))/r**nn) == 0
assert L(r**-2 + 2/r + 2) == 0
u = {0: r}
for j in (1, 2, 3):
    u[j] = L(u[j-1])
for j in (-1, -2, -3, -4):
    cs = sp.symbols('c1:%d' % (2 - j))
    trial = sum(c*r**(i+1) for i, c in enumerate(cs))
    sol = sp.solve(sp.Poly(sp.expand(L(trial) - u[j+1]), r).all_coeffs(), cs, dict=True)[0]
    u[j] = sp.expand(trial.subs(sol))
assert u[-1] == r + r**2/2 and u[-2] == Q(11, 6)*r + Q(11, 12)*r**2 + r**3/6
point = {x: Q(3, 10), y: Q(-7, 10), z: Q(11, 10)}
phi = {j: u[j].subs(r, R)*z/R*sp.exp(-R) for j in u}
for j in range(-4, 3):   # full three-dimensional Hamiltonian
    assert abs((H(phi[j]) + phi[j]/2 - phi[j+1]).subs(point).evalf(30)) < 1e-20
grad2 = sum(sp.diff(z/R, v)**2 for v in (x, y, z))
assert abs((grad2 - (1 - z**2/R**2)/R**2).subs(point).evalf(30)) < 1e-20

def avg(e):   # exact 1s average of a sum of powers r^n, n >= -2
    return sum(4*c*sp.factorial(m)/2**(m+1) for (m,), c in sp.Poly(sp.expand(e*r**2), r).terms())
for n in range(-2, 8):
    val = quad(lambda t: 4*t**(n+2)*np.exp(-2*t), 0, 60, epsabs=0, epsrel=1e-12, limit=200)[0]
    assert abs(val/float(avg(r**n)) - 1) < 1e-10
print("<r^n>, n=-2..6 [bohr^n]:", [avg(r**n) for n in range(-2, 7)])
for j in (2, 1, -1, -2, -3):
    print("u_%d =" % j, u[j])
S = {}
for a in range(-4, 2):
    for b in range(a, 3):   # every admissible splitting must agree
        val = Q(2, 3)*avg(u[a]*u[b])
        assert S.setdefault(a + b - 1, val) == val
for k in claimed:
    assert S[k] == claimed[k]
print("<r u_-1>, <u_-1^2>, <u_-1 u_-2> [a.u.]:", avg(r*u[-1]), avg(u[-1]**2), avg(u[-1]*u[-2]))
surface = sp.limit(2*r**2*sp.exp(-2*r)*(u[0]*sp.diff(u[2], r) - u[2]), r, 0)
assert avg(u[0]*u[3]) - avg(u[1]*u[2]) == surface
print("naive (2/3)<u_0 u_3> =", Q(2, 3)*avg(u[0]*u[3]), " surface term =", surface, "[a.u.]")

# ---- commutator forms: <p^2> and the contact term from a softened potential
p2 = quad(lambda t: 4*t*t*np.exp(-2*t), 0, 60)[0]   # |grad psi0|^2 = psi0^2
p2b = quad(lambda t: -4*t*np.exp(-t)*(t - 2)*np.exp(-t), 0, 60)[0]   # -P P'' with P = 2 r exp(-r)
assert abs(p2 - p2b) < 1e-10 and abs(2*p2b/3 - float(S[1])) < 1e-10
asym = sp.symbols('a', positive=True)
lapV = sp.lambdify((r, asym), sp.simplify(sp.diff(-r/sp.sqrt(r**2 + asym**2), r, 2)/r))
soft = 1e-6
contact = quad(lambda s: 4*soft**3*s*s*np.exp(-2*soft*s)*lapV(soft*s, soft), 0, np.inf)[0]/3
assert abs(contact - float(S[2])) < 1e-3   # error is O(a)
print("<p^2> = %.8f a.u.; <lap V_a>/3 at a=%.0e bohr = %.5f a.u.; 4pi/3 psi0(0)^2 = %.5f"
      % (p2b, soft, contact, 4*np.pi/3*(1/np.pi)))

# ---- closed-form spectrum, checked against the definition
f_bound = lambda n: 256*n**5/(3*(n*n - 1)**4)*np.exp(2*n*np.log1p(-2/(n + 1)))
dfdE = lambda k: 256/(3*(1 + k*k)**4)*np.exp(-4*np.arctan(k)/k)/(-np.expm1(-2*np.pi/k))
for n in range(2, 7):
    N = np.sqrt((2/n)**4*(n+1)*n*(n-1)/(36*n*n))
    P = lambda t: N*t*t*np.exp(-t/n)*hyp1f1(2 - n, 4, 2*t/n)
    assert abs(quad(lambda t: P(t)**2, 0, 60*n, limit=400, epsabs=1e-12)[0] - 1) < 1e-8
    d = quad(lambda t: P(t)*2*t*t*np.exp(-t), 0, 60, limit=400, epsabs=1e-12)[0]
    fq = 2/3*(0.5 - 0.5/n**2)*d*d
    assert abs(fq/f_bound(float(n)) - 1) < 1e-8
    if n < 5:
        print("f(1s-%dp): quadrature %.8f, formula %.8f" % (n, fq, f_bound(float(n))))
for k, rmax in ((0.5, 200.0), (1.0, 200.0), (3.0, 100.0), (10.0, 60.0)):
    r0 = 1e-3
    a2 = (1 - k*k)/10
    y0 = [r0**2 - r0**3/2 + a2*r0**4, 2*r0 - 1.5*r0**2 + 4*a2*r0**3, 0.4*r0**5]
    rhs = lambda t, v: [v[1], (2/t**2 - 2/t - k*k)*v[0], 2*t*t*np.exp(-t)*v[0]]
    Pe, dP, I = solve_ivp(rhs, (r0, rmax), y0, method='DOP853', rtol=1e-11, atol=1e-16).y[:, -1]
    q = np.sqrt(k*k + 2/rmax - 2/rmax**2)
    dq = (-2/rmax**2 + 4/rmax**3)/(2*q)
    amp2 = q*Pe**2 + (dP + dq*Pe/(2*q))**2/q   # energy normalisation: amp2 -> 2/pi
    dens = 2/3*(1 + k*k)/2*I*I*(2/np.pi)/amp2
    assert abs(dens/dfdE(k) - 1) < 1e-5   # WKB amplitude error about 1e-6
    print("df/dE at k=%4.1f [1/Eh]: ODE %.6e, formula %.6e" % (k, dens, dfdE(k)))
tail = 8*np.sqrt(2)/(3*np.pi)
print("tail coefficient 8 sqrt2/(3 pi) = %.6f a.u." % tail)
for k in (10.0, 100.0, 1000.0):
    ratio = dfdE(k)/(tail*((1 + k*k)/2)**-3.5)
    assert abs(ratio - 1) < 4/k
    print("df/dE over tail law at k=%g: %.5f" % (k, ratio))

nmax = 20000
ns = np.arange(2, nmax + 1, dtype=float)
fs, ws = f_bound(ns), 0.5 - 0.5/ns**2
def spectral(g):   # returns bound sum and continuum integral of f*g(w)
    bound = np.sum(fs*g(ws)) + fs[-1]*nmax**3*g(ws[-1])/(2*(nmax + 0.5)**2)
    h = lambda t: np.tan(t)/np.cos(t)**2*dfdE(np.tan(t))*g(0.5/np.cos(t)**2)
    return bound, quad(h, 0, np.pi/2, epsabs=1e-12, epsrel=1e-12, limit=400)[0]

# ---- diagonalisation of the l=1 Hamiltonian, basis x exp(-x/2) L_m^(2)(x), x = 2 zeta r
def pseudo(nb, Z):
    zeta = 0.7*Z
    xq, wq = roots_laguerre(nb + 5)
    m = np.arange(nb)[:, None]
    nrm = 1/np.sqrt((m + 1.0)*(m + 2.0))
    Lm = eval_genlaguerre(m, 2, xq)
    dL = np.where(m > 0, -eval_genlaguerre(np.maximum(m - 1, 0), 3, xq), 0.0)
    A = nrm*Lm*np.sqrt(wq)
    D = nrm*((1 - xq/2)*Lm + xq*dL)*np.sqrt(wq)
    ov = (A*xq**2) @ A.T
    assert np.abs(ov - np.eye(nb)).max() < 1e-9
    Hm = (2*zeta)**2*(0.5*D @ D.T + A @ A.T) - 2*zeta*Z*(A*xq) @ A.T
    beta = 0.5 + Z/(2*zeta)
    xs = xq/beta
    dv = (nrm*eval_genlaguerre(m, 2, xs)*xs**3) @ wq*2*Z**1.5/(beta*(2*zeta)**2.5)
    E, C = eigh(Hm, ov)
    w = E + Z*Z/2
    return w, 2/3*w*(C.T @ dv)**2
w1, f1 = pseudo(30, 1)
w2, f2 = pseudo(30, 2)
assert abs(w1[0] - 0.375) < 1e-9 and abs(f1[0] - fs[0]) < 1e-8
print("lowest l=1 excitation in basis = %.8f Eh" % w1[0])
print("k  exact  2p  bound  continuum  sum  basis  [Eh^k]")
for k in (2, 1, 0, -1, -2, -3, -4, -6, -8):
    b, c = spectral(lambda w: w**k)
    ex, bas = float(S[k]), np.sum(f1*w1**k)
    assert abs((b + c)/ex - 1) < 1e-8 and abs(bas/ex - 1) < 1e-7
    assert abs(np.sum(f2*w2**k)/(ex*2.0**(2*k)) - 1) < 1e-7
    print("%d %s %.6f %.6f %.6f %.6f %.6f" % (k, S[k], fs[0]*ws[0]**k, b, c, b + c, bas))
    if k >= -4:
        print("   shares: 2p %.2f%%, continuum %.2f%%" % (100*fs[0]*ws[0]**k/ex, 100*c/ex))
print("Z=2 basis: S(2) = %.6f Eh^2, S(-2) = %.6f a.u." % (np.sum(f2*w2**2), np.sum(f2/w2**2)))
s3 = []
for nb in (20, 40):
    w, f = pseudo(nb, 1)
    s3.append(np.sum(f*w**3))
    assert abs(np.sum(f*w**2)/float(S[2]) - 1) < 1e-6
assert s3[1] > 1.8*s3[0]
print("basis S(3) with 20 and 40 functions: %.2f, %.2f Eh^3" % tuple(s3))
ratios = [S[k+1]/S[k] for k in range(-4, 2)]
assert all(Q(3, 8) < p < q for p, q in zip(ratios, ratios[1:]))
print("S(k+1)/S(k), k=-4..1 [Eh]:", " ".join("%.5f" % float(v) for v in ratios))

# ---- worked example: polarizability of hydrogen
a0 = pc['Bohr radius'][0]
Eh = pc['Hartree energy in eV'][0]
om = 0.05
lam = 1e9/(om*pc['hartree-inverse meter relationship'][0])
print("omega = %.2f Eh = %.4f eV, wavelength %.1f nm" % (om, om*Eh, lam))
print("alpha(0) = %.4f bohr^3 = %.5f Angstrom^3" % (float(S[-2]), float(S[-2])*(a0*1e10)**3))
terms = [float(S[-2 - 2*i])*om**(2*i) for i in range(4)]
direct = sum(spectral(lambda w: 1/(w*w - om*om)))
bound = terms[3]/(1 - (om/0.375)**2)
assert terms[3] < direct - sum(terms[:3]) < bound
assert abs(np.sum(f1/(w1**2 - om*om)) - direct) < 1e-7
print("Cauchy terms [bohr^3]: %.8f %.8f %.8f %.8f" % tuple(terms))
print("partial sums, 2 and 3 terms [bohr^3]: %.8f %.8f" % (sum(terms[:2]), sum(terms[:3])))
print("alpha(omega) direct = %.8f bohr^3 = %.5f Angstrom^3" % (direct, direct*(a0*1e10)**3))
print("remainder after 3 terms %.4e, bound %.4e bohr^3" % (direct - sum(terms[:3]), bound))
print("checks complete")
```

Output:

```
<r^n>, n=-2..6 [bohr^n]: [2, 1, 1, 3/2, 3, 15/2, 45/2, 315/4, 315]
u_2 = r**(-2)
u_1 = 1
u_-1 = r**2/2 + r
u_-2 = r**3/6 + 11*r**2/12 + 11*r/6
u_-3 = r**4/24 + 31*r**3/72 + 287*r**2/144 + 287*r/72
<r u_-1>, <u_-1^2>, <u_-1 u_-2> [a.u.]: 27/4 129/8 319/8
naive (2/3)<u_0 u_3> = -8/3  surface term = -6 [a.u.]
<p^2> = 1.00000000 a.u.; <lap V_a>/3 at a=1e-06 bohr = 1.33333 a.u.; 4pi/3 psi0(0)^2 = 1.33333
f(1s-2p): quadrature 0.41619672, formula 0.41619672
f(1s-3p): quadrature 0.07910156, formula 0.07910156
f(1s-4p): quadrature 0.02899103, formula 0.02899103
df/dE at k= 0.5 [1/Eh]: ODE 8.562552e-01, formula 8.562555e-01
df/dE at k= 1.0 [1/Eh]: ODE 2.309054e-01, formula 2.309054e-01
df/dE at k= 3.0 [1/Eh]: ODE 1.840430e-03, formula 1.840430e-03
df/dE at k=10.0 [1/Eh]: ODE 9.759092e-07, formula 9.759092e-07
tail coefficient 8 sqrt2/(3 pi) = 1.200422 a.u.
df/dE over tail law at k=10: 0.74404
df/dE over tail law at k=100: 0.96925
df/dE over tail law at k=1000: 0.99687
lowest l=1 excitation in basis = 0.37500000 Eh
k  exact  2p  bound  continuum  sum  basis  [Eh^k]
2 4/3 0.058528 0.090210 1.243123 1.333333 1.333333
   shares: 2p 4.39%, continuum 93.23%
1 2/3 0.156074 0.224678 0.441989 0.666667 0.666667
   shares: 2p 23.41%, continuum 66.30%
0 1 0.416197 0.565004 0.434996 1.000000 1.000000
   shares: 2p 41.62%, continuum 43.50%
-1 2 1.109858 1.433176 0.566824 2.000000 2.000000
   shares: 2p 55.49%, continuum 28.34%
-2 9/2 2.959621 3.663258 0.836742 4.500000 4.500000
   shares: 2p 65.77%, continuum 18.59%
-3 43/4 7.892323 9.426106 1.323894 10.750000 10.750000
   shares: 2p 73.42%, continuum 12.32%
-4 319/12 21.046195 24.394741 2.188592 26.583333 26.583333
   shares: 2p 79.17%, continuum 8.23%
-6 297541/1728 149.661828 165.693906 6.494172 172.188079 172.188079
-8 289165453/248832 1064.261886 1141.454704 20.636398 1162.091102 1162.091102
Z=2 basis: S(2) = 21.333333 Eh^2, S(-2) = 0.281250 a.u.
basis S(3) with 20 and 40 functions: 60.85, 132.02 Eh^3
S(k+1)/S(k), k=-4..1 [Eh]: 0.40439 0.41860 0.44444 0.50000 0.66667 2.00000
omega = 0.05 Eh = 1.3606 eV, wavelength 911.3 nm
alpha(0) = 4.5000 bohr^3 = 0.66683 Angstrom^3
Cauchy terms [bohr^3]: 4.50000000 0.06645833 0.00107618 0.00001816
partial sums, 2 and 3 terms [bohr^3]: 4.56645833 4.56753451
alpha(omega) direct = 4.56755298 bohr^3 = 0.67684 Angstrom^3
remainder after 3 terms 1.8476e-05, bound 1.8486e-05 bohr^3
checks complete
```
